# Does a 20 nm gallium droplet hold one GaAs(111) layer of arsenic?

**Question**

I am working on an exercise about self-catalysed GaAs nanowires. A hemispherical gallium droplet of radius 20 nm sits on top of the wire. The liquid has 50 atoms/nm³, and one per cent of them are arsenic. I have to show that the droplet holds slightly less arsenic than one GaAs(111) layer needs.

The droplet seems easy: I get about 8400 arsenic atoms. For the layer I took the top facet as a circle of radius 20 nm and counted about 18 000 atoms in it. That makes the droplet's arsenic less than half of the layer, which is not "slightly less". What am I counting wrongly? And if the two numbers really are close, how far can I trust the conclusion for a real wire?

**Answer**

Your 18 000 counts gallium and arsenic together. Half of those atoms are gallium, which the droplet has in plenty. Compare arsenic with arsenic and the statement comes out as posed, provided that the facet is a full circle and the contact angle is 90 degrees. Both conditions matter, because the margin is small.

**Arsenic in the droplet**

Let $R$ be the radius of the droplet and of the facet beneath it, $n$ the number of atoms of all kinds per volume of liquid, and $x$ the arsenic atomic fraction. At height $z$ above the facet, the hemisphere has a circular cross-section of area $\pi(R^2-z^2)$. Adding up the slices gives

$$V=\int_0^R \pi(R^2-z^2)\,dz=\pi\left(R^3-\frac{R^3}{3}\right)=\frac{2\pi R^3}{3}.$$

For $R=20$ nm this is 16755 nm³. The droplet therefore has $N=nV=50\times16755\approx 837\,800$ atoms, of which

$$N_{\rm As}=xnV=0.01\times 837\,800\approx 8378$$

are arsenic.

**Arsenic in one layer**

First decide what one layer is. Let $a$ be the cubic lattice constant of GaAs. In zinc blende the arsenic atoms sit at $\frac a2(i,j,k)$ with integers whose sum is even. The height of such an atom along the unit vector $(1,1,1)/\sqrt3$ is

$$h=\frac{a}{2\sqrt3}\,(i+j+k).$$

Since the sum changes in steps of two, neighbouring arsenic planes are $a/\sqrt3$ apart. The gallium sites are displaced from the arsenic sites by $\frac a4(1,1,1)$, which raises them by $\sqrt3a/4$. This is less than $a/\sqrt3$, so one gallium plane lies between each pair of neighbouring arsenic planes. The repeating layer is thus one arsenic plane plus one gallium plane, with height $a/\sqrt3=0.326$ nm for $a=0.5653$ nm.

Now count the arsenic in its plane. Two primitive vectors of the plane $i+j+k=0$ are

$$\mathbf b_1=\frac a2(1,-1,0),\qquad \mathbf b_2=\frac a2(0,1,-1).$$

Each has length $a/\sqrt2$, and $\mathbf b_1\cdot\mathbf b_2=-a^2/4$. The cosine of the angle between them is $(-a^2/4)/(a^2/2)=-1/2$, so the angle is 120 degrees. The area per arsenic atom is

$$|\mathbf b_1\times\mathbf b_2|=\frac{a^2}{2}\sin120^\circ=\frac{\sqrt3\,a^2}{4},$$

and the areal density is its inverse,

$$\sigma=\frac{4}{\sqrt3\,a^2}=7.227\ \text{atoms/nm}^2.$$

The circular facet has area $\pi R^2=1256.6$ nm², so the layer needs

$$N_{\rm layer}=\sigma\pi R^2=7.227\times1256.6\approx 9081$$

arsenic atoms. Twice this number is your 18 000.

A smooth area times a density ignores the ragged edge of the atomic plane. Counting lattice points inside the circle, for 144 positions of its centre relative to the lattice, gives between 9066 and 9092 atoms. The edge cannot close the gap to 8378.

**The comparison**

Dividing the two results, before putting in numbers, gives

$$\theta=\frac{N_{\rm As}}{N_{\rm layer}}
=\frac{xn\,(2\pi R^3/3)}{\sigma\pi R^2}
=\frac{2nxR}{3\sigma}.$$

With your data $\theta=0.92$. The droplet is about 700 arsenic atoms short of a full layer, or 8 per cent of what the layer needs.

The factor $R$ remains because the store grows as a volume and the need as an area. At fixed $n$ and $x$, a droplet of half the radius holds only 0.46 of its layer, while one of twice the radius holds 1.85 layers. Setting $\theta=1$ gives the radius at which store and need are equal:

$$R^*=\frac{3\sigma}{2nx}=21.7\ \text{nm}.$$

If $R$ and $n$ are held fixed instead, equality needs

$$x^*=\frac{3\sigma}{2nR}=1.08\ \text{per cent}.$$

If "one per cent" means 1.0 per cent, rounded to two figures, the true value lies between 0.95 and 1.05 per cent and the droplet still holds less than a layer. If it is a measured value known to one figure only, the data do not settle which side of one layer the droplet is on.

**Can the droplet give up all its arsenic?**

The comparison so far concerns the total store. Growth from the liquid stops when the arsenic fraction falls to the value $x_e$ at which liquid and crystal are in equilibrium. Suppose that nothing arrives from the vapour while $\Delta$ pairs of Ga and As join the crystal. The liquid loses $\Delta$ arsenic atoms and $2\Delta$ atoms in all, so at the end

$$\frac{Nx-\Delta}{N-2\Delta}=x_e.$$

Multiply out and collect the terms in $\Delta$:

$$Nx-\Delta=Nx_e-2x_e\Delta
\quad\Longrightarrow\quad
\Delta=\frac{N(x-x_e)}{1-2x_e}.$$

For $x_e=0$ this returns the full store $Nx$, as it should. Take $x_e=0.5$ per cent as an illustration, not as a property of the real liquid. Then

$$\Delta=\frac{837\,800\times0.005}{0.99}\approx4231,$$

which is 0.47 of a layer. Without new arsenic, the layer would stop a little before half coverage.

This is the physical use of the exercise. If the usable store is smaller than one layer, and atoms attach to the step much faster than arsenic arrives, a new layer first spreads rapidly by drawing on the store. It then advances at nearly the pace of the net arsenic supply, that is, what arrives minus what evaporates from the droplet. Gallium does not impose such a limit here: the droplet has about 829 400 gallium atoms, and a full layer takes 1.1 per cent of them.

**How much the shape matters**

Keep the base radius $R$ fixed and let the contact angle $\beta$, measured through the liquid, differ from 90 degrees. The droplet is then a cap of a sphere of radius $\rho=R/\sin\beta$. Let $u$ be the height measured from the centre of that sphere. The facet lies at $u=\rho\cos\beta$ and the top of the droplet at $u=\rho$. With $c=\cos\beta$,

$$V(\beta)=\int_{\rho c}^{\rho}\pi(\rho^2-u^2)\,du
=\frac{\pi\rho^3}{3}(2-3c+c^3).$$

The bracket factorizes as $(1-c)^2(2+c)$. Inserting $\rho$ gives

$$V(\beta)=\frac{\pi R^3}{3}\,\frac{(1-\cos\beta)^2(2+\cos\beta)}{\sin^3\beta}.$$

At 90 degrees this is $2\pi R^3/3$ again. For a slightly larger angle, $\beta=90^\circ+\delta$ with $\delta$ in radians, $\cos\beta\approx-\delta$ and $\sin^3\beta\approx1$ to first order. Therefore

$$\frac{V(\beta)}{V(90^\circ)}\approx\frac{(1+2\delta)(2-\delta)}{2}\approx1+\frac{3\delta}{2}.$$

The volume must rise by the factor $1/0.9225=1.084$ to supply a full layer. This gives $\delta\approx0.056$, or about 3 degrees, and the full formula puts equality at 93.0 degrees. A droplet that bulges just slightly beyond a hemisphere already holds enough.

The outline of the facet matters too. A regular hexagon with its corners on the circle consists of six equilateral triangles of side $R$, so its area is

$$6\times\frac{\sqrt3}{4}R^2=\frac{3\sqrt3}{2}R^2.$$

It needs 7510 arsenic atoms, fewer than the 8378 in the hemisphere, and the conclusion reverses: $\theta=1.12$. If instead the sides of the hexagon touch the circle, the triangles have side $2R/\sqrt3$ and the area is $2\sqrt3R^2$. The need rises to 10 014 atoms and $\theta$ falls to 0.84. Both figures keep the same hemispherical volume, although a real droplet would adjust its shape to a hexagonal edge. If $R$ is defined as the radius of a circle with the same area as the hexagon, and the liquid volume is still $2\pi R^3/3$, the original 0.92 stands.

**Comparison with a real wire**

The radius and the liquid density suit self-catalysed GaAs growth at roughly 870 K. A rough mass density of 5.7 g/cm³ for hot liquid gallium corresponds to 49.2 atoms/nm³, which would lower $\theta$ to 0.91. Thermal expansion of the crystal, with a rough coefficient of $6\times10^{-6}$ K⁻¹, spreads its atoms out and reduces the need to 9019, which would raise $\theta$ to 0.93. Neither change reverses the result. The hemisphere is the weaker assumption, because the contact angle depends on the growth conditions and can be well above 90 degrees. Take 125 degrees as an example. With the base radius and composition unchanged, the droplet then holds arsenic for 2.96 layers. With the illustrative $x_e$ of 0.5 per cent, about 1.5 layers of this would be usable, so the stop before half coverage found above applies to the hemisphere and not to this larger droplet. The arsenic fraction is the other uncertain input, and $\theta$ is proportional to it. At 125 degrees, the total store would drop below one layer only for $x$ below about $1/2.96=0.34$ per cent.

Chance variation in the number of arsenic atoms is a smaller matter. If each of the $N$ atoms is independently arsenic with probability $x$, each contributes a variance $x(1-x)$, and the standard deviation of the total is

$$\sqrt{Nx(1-x)}\approx91\ \text{atoms}.$$

The shortfall is 7.7 times as large. In this ideal-mixing estimate, random variation about a true mean of 1.00 per cent will hardly ever fill the gap, whereas a rise of the mean itself to 1.09 per cent fills it on average, though not in every single droplet.

For your exercise, then, write 8378 arsenic atoms held against 9081 needed, and state the circular facet and the 90 degree contact angle beside the result. The numerical output below lists the values for the other cases.

## Numbers as computed

```
Droplet and facet radius R            20.0 nm
Atomic density of liquid n            50.0 atoms/nm^3
Arsenic fraction x                    1.00 at.%
GaAs lattice constant a               0.5653 nm
Droplet volume                        16755 nm^3
All atoms in droplet                  837758 atoms
Arsenic held                          8378 atoms
Layer height a/sqrt(3)                0.3264 nm
As spacing in plane a/sqrt(2)         0.3997 nm
Area per As atom                      0.1384 nm^2
As areal density sigma                7.227 atoms/nm^2
Facet area                            1256.6 nm^2
Arsenic needed, formula               9081 atoms
Arsenic needed, mean lattice count    9081.4 atoms
Lattice count, smallest               9066 atoms
Lattice count, largest                9092 atoms
Shortfall                             704 atoms
Held/needed theta                     0.9225 (no unit)
Radius for equality                   21.68 nm
Arsenic fraction for equality         1.084 at.%
Liquid density for equality           54.2 atoms/nm^3
Contact angle for equality            93.0 degrees
Rough typical contact angle           125 degrees
Held/needed at that angle             2.96 (no unit)
Needed, inscribed hexagon             7510 atoms
Held/needed, inscribed hexagon        1.115 (no unit)
Needed, circumscribed hexagon         10014 atoms
Held/needed, circumscribed hexagon    0.837 (no unit)
Gallium held                          829380 atoms
Share of gallium used by one layer    1.09 %
Illustrative equilibrium fraction     0.50 at.%
Usable arsenic, formula               4231 atoms
Usable arsenic, pair-by-pair removal  4232 atoms
Usable/needed                         0.466 (no unit)
Random spread of arsenic number       91 atoms
Shortfall/spread                      7.7 (no unit)
Rough growth temperature              873 K
Reference temperature for a           300 K
Rough GaAs expansion coefficient      6.0e-06 1/K
Arsenic needed, expanded crystal      9019 atoms
Held/needed, expanded crystal         0.9289 (no unit)
Rough mass density of hot liquid Ga   5.7 g/cm^3
Molar mass of gallium                 69.72 g/mol
Atomic density from mass density      49.2 atoms/nm^3
Held/needed with that density         0.908 (no unit)
```
